\section*{Dangling-hybrid end state of an sp chain: hoppings and Zak phase from level data}

\subsection*{Model and conventions}

A line of Si atoms normal to a (111) surface is modelled by a semi-infinite chain with spacing $a$. The atoms are numbered $n=0,1,2,\dots$ from the surface. Each has an outward hybrid $|A_n\rangle=(|s_n\rangle-|p_n\rangle)/\sqrt2$ and an inward hybrid $|B_n\rangle=(|s_n\rangle+|p_n\rangle)/\sqrt2$, where the positive lobe of $p$ points inward. All hybrids are taken as orthonormal. The hybrid energy $(E_s+E_p)/2$ is the zero of energy, and the Hamiltonian is
\begin{equation}
H=\sum_{n\ge0}\bigl(v|A_n\rangle\langle B_n|+w|B_n\rangle\langle A_{n+1}|+\text{h.c.}\bigr),\qquad v=\frac{E_s-E_p}{2}.
\label{eq:H}
\end{equation}
The unit cell is one atom, so $v$ is the intracell and $w$ the intercell hopping. Both are real and nonzero. The model takes $E_s<E_p$ and $w<0$, hence $v<0$. The hybrid $A_0$ has no partner across a bond: it is the dangling hybrid.

Bloch sums carry the phase $e^{ikna}$ for both hybrids of atom $n$. With this choice the element of the bulk Hamiltonian from $A$ to $B$ is $q(k)=v+we^{ika}$. For $q\neq0$ write $q=|q|e^{i\theta}$. The winding number $\nu$ and the Zak phase $\gamma$ of the lower band $u(k)$ are
\begin{equation}
\nu=\frac1{2\pi}\int_{-\pi/a}^{\pi/a}\theta'(k)\,dk,\qquad
\gamma=i\int_{-\pi/a}^{\pi/a}u^\dagger\,\partial_k u\,dk ,
\label{eq:def}
\end{equation}
with $u(k)$ periodic in $k$ and $\gamma$ defined modulo $2\pi$.

\subsection*{Statements}

\textbf{1. End state.} A normalisable state at $E=0$ exists if and only if $|v|<|w|$. Its amplitudes on the $B$ hybrids vanish, and
\begin{equation}
A_n=A_0\left(-\frac vw\right)^n,\qquad |A_n|=|A_0|e^{-na/\xi},\qquad \xi=\frac{a}{\ln|w/v|}.
\label{eq:end}
\end{equation}

\textbf{2. Bulk criterion.} For $|v|\ne|w|$, the end state exists if and only if $\nu=1$, or equivalently $\gamma=\pi$ modulo $2\pi$. Otherwise $\nu=0$ and $\gamma=0$ modulo $2\pi$.

\textbf{3. Inversion.} Let the lower band extend from depth $g$ to depth $b$ below the end level, with $0<g<b$. Let $P$ be the fraction of the end state's probability on atom 0. Then
\begin{equation}
|w|=\frac{b+g}2,\qquad |v|=\frac{b-g}2,\qquad r\equiv\left|\frac vw\right|=\frac{b-g}{b+g}=\sqrt{1-P}.
\label{eq:inv}
\end{equation}

\textbf{4. Errors.} If $b$ and $g$ are each known to within $\pm\delta$, with $\delta<g$ and $2\delta<b-g$, then $|v|$ and $|w|$ are each known to within $\pm\delta$, and $r$ to within $\pm\delta/|w|$, where $|w|$ is computed from the readings. To first order,
\begin{equation}
\frac{|\Delta\xi|}{\xi}=\frac{\xi}{a}\,\frac{|\Delta r|}{r},\qquad |\Delta r|=\frac{|\Delta P|}{2r}\quad\text{if } r \text{ is taken from } P.
\label{eq:err}
\end{equation}

\subsection*{Problem}

The following readings are made for this exercise and rounded, in the form a calculation on a long chain would yield them. The chain is treated as semi-infinite. A level localised at the end lies midway between two bands.

\begin{center}
\begin{tabular}{lll}
Quantity & Reading & Rounding error at most\\ \hline
Depth $g$ of the lower band's top below the end level & 1.3 eV & 0.05 eV\\
Depth $b$ of the lower band's bottom below the end level & 6.9 eV & 0.05 eV\\
Fraction $P$ on the end atom & 0.53 & 0.005
\end{tabular}
\end{center}

Find $v$, $w$, the splitting $E_p-E_s$, the decay length and the Zak phase, with their uncertainties.

\subsection*{Proofs}

\textbf{End state.} At $E=0$ the Schr\"odinger equation projected on $B_n$ and on $A_n$ gives
\begin{equation}
vA_n+wA_{n+1}=0\quad(n\ge0),\qquad vB_0=0,\qquad vB_n+wB_{n-1}=0\quad(n\ge1).
\label{eq:rec}
\end{equation}
The second relation gives $B_0=0$, and the third then gives $B_n=0$ for every $n$. The first gives the geometric sequence in \eqref{eq:end}. Its norm is $|A_0|^2\sum_n r^{2n}$, which converges if and only if $r<1$. The sum is then $1/(1-r^2)$, so
\begin{equation}
P=1-r^2 .
\label{eq:P}
\end{equation}
Writing $r^n=e^{-n\ln(1/r)}$ gives $\xi$, the decay length of the amplitude. The probability decays with length $\xi/2$.

\textbf{Winding.} Since $\ln|q|$ is periodic, it contributes nothing to the integral of $q'/q$ over the zone. With $z=e^{ika}$,
\begin{equation}
\nu=\frac1{2\pi i}\int_{-\pi/a}^{\pi/a}\frac{q'(k)}{q(k)}\,dk=\frac1{2\pi i}\oint_{|z|=1}\frac{dz}{z+v/w}.
\label{eq:wind}
\end{equation}
The pole $z=-v/w$ is the ratio $A_{n+1}/A_n$ of the end state. If it lies inside the unit circle, then $\nu=1$ and the end state is normalisable. If it lies outside, then $\nu=0$ and the state is not normalisable.

\textbf{Zak phase.} The lower band has energy $-|q|$ and the periodic eigenvector $u=(1,-e^{i\theta})^{T}/\sqrt2$. Hence $i\,u^\dagger\partial_ku=-\theta'/2$ and $\gamma=-\pi\nu$. For $\nu=1$ this is $\pi$ modulo $2\pi$.

\textbf{Inversion.} The bulk bands obey
\begin{equation}
E^2=|q|^2=v^2+w^2+2vw\cos ka .
\label{eq:band}
\end{equation}
The extremes of $|E|$ are $b=|w|+|v|$ and $g=\bigl||w|-|v|\bigr|$. Exchanging $v$ and $w$ leaves \eqref{eq:band} unchanged, so the band edges alone do not tell which hopping is larger. The end level does: it requires $|v|<|w|$, which gives $g=|w|-|v|$. Solving for $|v|$ and $|w|$, together with \eqref{eq:P}, gives \eqref{eq:inv}.

\textbf{Errors.} The errors of $|w|$ and $|v|$ are $(\Delta b\pm\Delta g)/2$, each at most $\delta$ in magnitude. The derivatives
\begin{equation}
\frac{\partial r}{\partial b}=\frac{2g}{(b+g)^2}>0,\qquad \frac{\partial r}{\partial g}=-\frac{2b}{(b+g)^2}<0
\label{eq:dr}
\end{equation}
show that $r$ is largest at $(b+\delta,\,g-\delta)$ and smallest at $(b-\delta,\,g+\delta)$. The sum $b+g$ is the same at both corners, so the extremes are $r\pm2\delta/(b+g)=r\pm\delta/|w|$. Differentiating $\xi=a/\ln(1/r)$ gives $d\xi/dr=\xi^2/(ar)$, and differentiating $r=\sqrt{1-P}$ gives $dr/dP=-1/(2r)$. These yield \eqref{eq:err}.

\subsection*{Solution}

\textbf{Hoppings.} The end level selects $|v|<|w|$. With the signs of the model, \eqref{eq:inv} gives $v=-2.8$ eV and $w=-4.1$ eV, each within $\pm$0.05 eV. The splitting is $E_p-E_s=2|v|=5.6$ eV, within $\pm$0.1 eV.

\textbf{Consistency.} The energies give $r=0.683$, with the interval from 0.671 to 0.695. They predict $P=1-r^2=0.534$, which differs from the reading 0.53 by less than the rounding error of $P$. The three readings are therefore compatible with one pair of hoppings.

\textbf{Decay length.} The reading of $P$ gives $r=0.686$, with the interval from 0.682 to 0.689. This interval lies inside the one from the energies, so it is also the interval allowed by all three readings. Since $\xi$ increases with $r$, the corresponding values are
\begin{equation}
\frac{\xi}{a}=2.65,\qquad 2.61\le\frac{\xi}{a}\le2.69.
\label{eq:xi}
\end{equation}
The first-order formula \eqref{eq:err} gives a half-width of 0.037 for $\xi/a$. Because $\xi>a$, the relative error of $\xi$ exceeds that of $r$.

\textbf{Zak phase.} The whole interval of $r$ lies below 1. Hence $\nu=1$ and $\gamma=\pi$ modulo $2\pi$ for every pair of hoppings compatible with the readings: the rounding errors shift $\xi$ but leave the Zak phase unchanged.